# Attachment and Permeability from Eliminating a Step Edge Site: test program

```python
# RESULT UNDER TEST
# A step edge site exchanges atoms with a lower and an upper terrace and
# loses them to kinks. Eliminating it gives, with M = Rl*Ru*G + Rl + Ru,
#   k_lower = Ru*G/M,  k_upper = Rl*G/M,  permeability p = 1/M,
# where Rl, Ru = (a/D)*(exp(extra barrier/kT) - 1), G = capture rate * ell,
# and ell = a*exp(edge binding/kT) = edge density / terrace density at
# equilibrium. Terrace densities are extrapolated to the edge site.
# Internal units: length a, rate nu (terrace hop rate), so D = D/a = 1.
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.optimize import brentq

# ---------------- example parameters (round, rough silicon MBE regime) ----
T = 900.0            # K
a = 0.384            # nm
attempt = 1.0e13     # 1/s
E_terrace = 0.90     # eV, terrace hop barrier
d_low, d_up = 0.02, 0.10   # eV, extra barriers into the edge site
E_bind = 0.30        # eV, binding of the edge site relative to terrace
E_edge = 1.15        # eV, barrier for edge hop and for entering a kink
E_form = 1.30        # eV, terrace adatom energy relative to a kink
E_des = 2.50         # eV, desorption barrier
m_kink = 4           # edge sites per kink
N = 26               # sites per step period, edge site included
F_layer = 0.05       # layers/s
kT = k_boltzmann * T / e_charge


def arrhenius(barrier):
    return attempt * np.exp(-barrier / kT)


nu = arrhenius(E_terrace)


def edge_rates(dl, du):
    """Hop rates in units of nu: into edge (low, up), out of edge (low, up)."""
    into = [arrhenius(E_terrace + d) / nu for d in (dl, du)]
    out = [arrhenius(E_terrace + d + E_bind) / nu for d in (dl, du)]
    return into, out


hop_edge = arrhenius(E_edge) / nu
capture = hop_edge / m_kink
ell = np.exp(E_bind / kT)
G = capture * ell
c_eq = np.exp(-E_form / kT)
f = F_layer / nu


def reduced(Rl, Ru, G_kink):
    """Derived coefficients: k_lower, k_upper, p."""
    M = Rl * Ru * G_kink + Rl + Ru
    return Ru * G_kink / M, Rl * G_kink / M, 1.0 / M


def add_hop(W, start, end, rate):
    W[end, start] += rate
    W[start, start] -= rate


def lattice_coefficients(dl, du, width=1, lateral=0.0, depth=20):
    """Solve an open lattice strip with one capturing edge site per width.
    Extract coefficients from fluxes and extrapolated row densities."""
    into, out = edge_rates(dl, du)
    rows = 2 * depth + 1
    W = np.zeros((rows * width, rows * width))

    def site(x, y):
        return (x + depth) * width + y % width

    for y in range(width):
        for x in range(-depth, depth):
            if x == -1:
                forward, back = into[1], out[1]
            elif x == 0:
                forward, back = out[0], into[0]
            else:
                forward, back = 1.0, 1.0
            add_hop(W, site(x, y), site(x + 1, y), forward)
            add_hop(W, site(x + 1, y), site(x, y), back)
        if width > 1:
            for x in range(-depth, depth + 1):
                rate = lateral if x == 0 else 1.0
                add_hop(W, site(x, y), site(x, y + 1), rate)
                add_hop(W, site(x, y + 1), site(x, y), rate)
        for x in (-depth, depth):       # exchange with end reservoirs
            W[site(x, y), site(x, y)] -= 1.0
    W[site(0, 0), site(0, 0)] -= capture * width
    flux, dens = np.zeros((2, 2)), np.zeros((2, 2))
    for drive, x_end in enumerate((depth, -depth)):
        source = np.zeros(rows * width)
        for y in range(width):
            source[site(x_end, y)] = 1.0
        r = np.linalg.solve(W, -source).reshape(rows, width).mean(axis=1)
        slopes = (r[-1] - r[-2], r[0] - r[1])
        for side, end_value in enumerate((r[-1], r[0])):
            flux[side, drive] = slopes[side]
            dens[side, drive] = end_value - depth * slopes[side]
    C = flux @ np.linalg.inv(dens)
    assert abs(C[0, 1] - C[1, 0]) < 1e-8      # reciprocity of exchange
    return C[0, 0] + C[0, 1], C[1, 1] + C[1, 0], -C[0, 1]


# ---- test 1: coefficients from solved lattices, several barriers ---------
for dl, du in ((d_low, d_up), (0.15, 0.05), (0.0, d_up), (-0.02, d_up)):
    predicted = reduced(np.expm1(dl / kT), np.expm1(du / kT), G)
    measured = lattice_coefficients(dl, du)
    assert np.allclose(measured, predicted, rtol=1e-7, atol=1e-9)
    if dl == 0.0:
        k_zero = measured
        assert abs(measured[1]) < 1e-9 and abs(measured[0] - G) < 1e-8
    if dl < 0.0:
        k_negative = measured
        assert measured[1] < 0.0

# ---- test 2: inversion recovers the microscopic barriers -----------------
ml, mu, mp = lattice_coefficients(d_low, d_up)
Z = ml * mu + mp * (ml + mu)
found = (kT * np.log1p(mu / Z), kT * np.log1p(ml / Z), Z / mp)
assert np.allclose(found, (d_low, d_up, G), rtol=1e-6)

# ---- test 3: growing periodic step train ---------------------------------
Rl, Ru = np.expm1(d_low / kT), np.expm1(d_up / kT)
kl, ku, p = reduced(Rl, Ru, G)


def ring(storage):
    """Periodic train; site 0 is the edge; storage = edge/terrace ratio."""
    into, _ = edge_rates(d_low, d_up)
    W = np.zeros((N, N))
    for j in range(1, N - 1):
        add_hop(W, j, j + 1, 1.0)
        add_hop(W, j + 1, j, 1.0)
    for neighbour, g in ((1, into[0]), (N - 1, into[1])):
        add_hop(W, neighbour, 0, g)
        add_hop(W, 0, neighbour, g / storage)
    W[0, 0] -= G / storage
    return W


source = np.full(N, f)
source[0] += G * c_eq
lattice = np.linalg.solve(ring(ell), -source)


def continuum(kl_, ku_, p_, extra_l, extra_u):
    """Quadratic profile A + B x - f x^2/2 from the boundary conditions."""
    q = f * N**2 / 2
    lhs = np.array([[-kl_, 1 + p_ * N], [ku_, 1 + (ku_ + p_) * N]])
    rhs = np.array([-kl_ * c_eq + p_ * q + extra_l,
                    f * N + (ku_ + p_) * q + ku_ * c_eq - extra_u])
    A, B = np.linalg.solve(lhs, rhs)
    x = np.arange(N + 1)
    return A + B * x - f * x**2 / 2, B


extra_l, extra_u = f * (0.5 - Ru * p), f * (0.5 - Rl * p)
profile, slope = continuum(kl, ku, p, extra_l, extra_u)
assert np.allclose(profile[1:N], lattice[1:], rtol=1e-8, atol=0)


def worst_error(prof):
    excess = lattice[1:] - c_eq
    return np.max(np.abs(prof[1:N] - lattice[1:]) / excess)


no_dep, _ = continuum(kl, ku, p, 0.0, 0.0)
no_perm, slope_no_perm = continuum(kl, ku, 0.0, extra_l, extra_u)
bare = reduced(np.exp(d_low / kT), np.exp(d_up / kT), G)
bare_prof, _ = continuum(*bare, 0.0, 0.0)


# ---- test 4: relaxation rate, edge storage and the fast-edge condition ---
def mode_condition(lam, storage):
    q = np.arccos(1 - lam / 2)
    c = np.cos(q * np.arange(N + 1))
    s = np.sin(q * np.arange(N + 1)) / np.sin(q)
    k1, k2, pp = reduced(Rl, Ru, G - lam * storage)
    row_l = [b[1] - b[0] - k1 * b[0] - pp * (b[0] - b[N]) for b in (c, s)]
    row_u = [b[N-1] - b[N] - k2 * b[N] - pp * (b[N] - b[0]) for b in (c, s)]
    return row_l[0] * row_u[1] - row_l[1] * row_u[0]


def slowest_root(storage):
    grid = np.linspace(1e-6, 0.05, 3000)
    values = np.array([mode_condition(x, storage) for x in grid])
    i = np.nonzero(values[:-1] * values[1:] < 0)[0][0]
    return brentq(mode_condition, grid[i], grid[i + 1], args=(storage,),
                  xtol=1e-15, rtol=1e-13)


def slowest_lattice(storage):
    return np.min(-np.linalg.eigvals(ring(storage)).real)


rate_lattice = slowest_lattice(ell)
assert abs(slowest_root(ell) / rate_lattice - 1) < 1e-7
rate_static = slowest_root(0.0)
err = [abs(rate_static / slowest_lattice(s) - 1) for s in (0.02, 0.01)]
assert err[0] < 0.01 and abs(err[0] / err[1] - 2) < 0.05

# ---- test 5: uneven capture along the edge -------------------------------
uneven = lattice_coefficients(d_low, d_up, m_kink, hop_edge)
mixed = lattice_coefficients(d_low, d_up, m_kink, 1e4)
assert np.allclose(mixed, (kl, ku, p), rtol=1e-3)

# ---------------- neglected effects for the example -----------------------
terrace = lattice[1:]
encounters = 4 * np.mean(terrace**2) * N**2 / f
desorbed = terrace.sum() * arrhenius(E_des) / nu / (f * N)
velocity = a * nu     # converts D/a = 1 to nm/s


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


show("temperature", T, "K")
show("kT", kT, "eV")
show("lattice spacing a", a, "nm")
show("attempt rate", attempt, "1/s")
show("terrace barrier", E_terrace, "eV")
show("extra barrier, lower side", d_low, "eV")
show("extra barrier, upper side", d_up, "eV")
show("edge binding", E_bind, "eV")
show("edge hop and kink entry barrier", E_edge, "eV")
show("adatom energy above kink", E_form, "eV")
show("desorption barrier", E_des, "eV")
show("edge sites per kink", m_kink)
show("sites per step period", N)
show("terrace width L", N * a, "nm")
show("deposition rate", F_layer, "layers/s")
show("terrace hop rate nu", nu, "1/s")
show("diffusion coefficient D", a**2 * nu, "nm^2/s")
show("D/a", velocity, "nm/s")
show("mean capture rate kappa", capture * nu, "1/s")
show("storage length ell", ell * a, "nm")
show("R_lower in a/D", Rl)
show("R_upper in a/D", Ru)
show("G in D/a", G)
print("k_lower, k_upper, p in D/a: %.5f %.5f %.5f" % (kl, ku, p))
print("same from solved lattice: %.5f %.5f %.5f" % (ml, mu, mp))
print("k_lower, k_upper, p in nm/s: %.4g %.4g %.4g"
      % (kl * velocity, ku * velocity, p * velocity))
print("bare-rate coefficients in D/a: %.5f %.5f %.5f" % bare)
print("lower barrier 0 eV, lattice, D/a: %.5f %.5f %.5f"
      % tuple(abs(v) for v in k_zero))
print("lower barrier -0.02 eV, lattice, D/a: %.5f %.5f %.5f" % k_negative)
show("equilibrium adatom density", c_eq / a**2, "1/nm^2")
show("density at step, lower side", profile[0] / a**2, "1/nm^2")
show("density at step, upper side", profile[N] / a**2, "1/nm^2")
show("largest terrace density", terrace.max() / a**2, "1/nm^2")
show("supply from lower terrace / FL", slope / (f * N))
show("supply from upper terrace / FL", 1 - slope / (f * N))
show("crossing flux upper to lower / FL",
     p * (profile[N] - profile[0]) / (f * N))
show("lower supply / FL if p is dropped", slope_no_perm / (f * N))
show("max excess-density error, p dropped", 100 * worst_error(no_perm), "%")
show("max excess-density error, bare rates",
     100 * worst_error(bare_prof), "%")
show("max excess-density error, no edge-deposition term",
     100 * worst_error(no_dep), "%")
show("slowest relaxation, lattice", rate_lattice * nu, "1/s")
show("slowest relaxation, static elimination", rate_static * nu, "1/s")
print("static error at ell/a = 0.02, 0.01: %.3e %.3e" % tuple(err))
show("deposition rate / kappa", f / capture)
print("uneven kink capture, k_lower k_upper p in D/a: %.5f %.5f %.5f"
      % uneven)
print("change by uneven capture in %%: %.1f %.1f %.1f"
      % tuple(100 * (u / v - 1) for u, v in zip(uneven, (kl, ku, p))))
show("adatom encounters per N x N terrace sites per layer", encounters)
show("desorbed fraction", desorbed)
show("step-motion Peclet number vL/D", f * N**2)
show("edge site occupation", lattice[0])
print("PASS")
```

Running it gives:

```
temperature: 900 K
kT: 0.077556 eV
lattice spacing a: 0.384 nm
attempt rate: 1e+13 1/s
terrace barrier: 0.9 eV
extra barrier, lower side: 0.02 eV
extra barrier, upper side: 0.1 eV
edge binding: 0.3 eV
edge hop and kink entry barrier: 1.15 eV
adatom energy above kink: 1.3 eV
desorption barrier: 2.5 eV
edge sites per kink: 4
sites per step period: 26
terrace width L: 9.984 nm
deposition rate: 0.05 layers/s
terrace hop rate nu: 9.1248e+07 1/s
diffusion coefficient D: 1.3455e+07 nm^2/s
D/a: 3.5039e+07 nm/s
mean capture rate kappa: 9.0829e+05 1/s
storage length ell: 18.376 nm
R_lower in a/D: 0.29418
R_upper in a/D: 2.6306
G in D/a: 0.47635
k_lower, k_upper, p in D/a: 0.38048 0.04255 0.30364
same from solved lattice: 0.38048 0.04255 0.30364
k_lower, k_upper, p in nm/s: 1.333e+07 1.491e+06 1.064e+07
bare-rate coefficients in D/a: 0.24144 0.08607 0.13961
lower barrier 0 eV, lattice, D/a: 0.47635 0.00000 0.38015
lower barrier -0.02 eV, lattice, D/a: 0.59151 -0.05111 0.47205
equilibrium adatom density: 3.5617e-07 1/nm^2
density at step, lower side: 5.7377e-07 1/nm^2
density at step, upper side: 6.7132e-07 1/nm^2
largest terrace density: 9.3845e-07 1/nm^2
supply from lower terrace / FL: 0.53883
supply from upper terrace / FL: 0.46117
crossing flux upper to lower / FL: 0.30658
lower supply / FL if p is dropped: 0.69251
max excess-density error, p dropped: 92.876 %
max excess-density error, bare rates: 19.557 %
max excess-density error, no edge-deposition term: 1.2136 %
slowest relaxation, lattice: 4.7972e+05 1/s
slowest relaxation, static elimination: 6.8554e+05 1/s
static error at ell/a = 0.02, 0.01: 1.193e-04 5.965e-05
deposition rate / kappa: 5.5049e-08
uneven kink capture, k_lower k_upper p in D/a: 0.30911 0.03457 0.31082
change by uneven capture in %: -18.8 -18.8 2.4
adatom encounters per N x N terrace sites per layer: 0.076573
desorbed fraction: 2.3852e-07
step-motion Peclet number vL/D: 3.7042e-07
edge site occupation: 3.9446e-06
PASS
```
